# Resonant R⁻³ interaction between like atoms in S and P states: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Resonant interaction of two like atoms, one in an S and one in a P state.

Result under test (atomic units, non-overlapping atoms, no retardation,
no fine structure): the first-order energy is C3/R^3 with
    C3 = -p * (-1)^S * g * mu^2,
p = +1 (gerade) or -1 (ungerade), S = total electron spin of two one-electron
atoms, g = -2 for Sigma and +1 for Pi, mu = <S|z|P_z>.
The next energy is -C6/R^6, equal for both signs of C3 at given Lambda.
Example: hydrogen 1s + 2p. R is the internuclear distance.
"""
import numpy as np
from scipy import constants, integrate, linalg, special
from pyscf import gto

R_MAIN, R_FAR = 30.0, 40.0
S_EXPONENTS = [0.10 * 2.3**k for k in range(8)]
P_EXPONENTS = [0.015 * 2.4**k for k in range(7)]
GAUSSIANS = ([[0, [a, 1.0]] for a in S_EXPONENTS]
             + [[1, [a, 1.0]] for a in P_EXPONENTS])


def c3_formula(spin, lam, ungerade, mu_squared):
    parity = -1 if ungerade else 1
    geometry = 1 if lam else -2
    return -parity * (-1)**spin * geometry * mu_squared


# ---------- full Coulomb problem in Gaussian functions ----------
def gaussian_atom():
    """Energies of 1s, second s root and 2p, and the 1s-2p dipole element."""
    mol = gto.M(atom="H 0 0 0", unit="Bohr", spin=1,
                basis={"H": GAUSSIANS}, verbose=0)
    names = [label[3] for label in mol.ao_labels(fmt=None)]
    s = [i for i, name in enumerate(names) if name == ""]
    z = [i for i, name in enumerate(names) if name == "z"]
    ham = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    metric = mol.intor("int1e_ovlp")
    es, cs = linalg.eigh(ham[np.ix_(s, s)], metric[np.ix_(s, s)])
    ep, cp = linalg.eigh(ham[np.ix_(z, z)], metric[np.ix_(z, z)])
    dipole = mol.intor("int1e_r")[2][np.ix_(s, z)]
    return es[0], es[1], ep[0], cs[:, 0] @ dipole @ cp[:, 0]


def coulomb_shifts(distance, asymptote):
    """Exact diagonalization in the basis, by spin, Lambda and inversion."""
    mol = gto.M(atom=[["H", (0, 0, -distance / 2)],
                      ["H", (0, 0, distance / 2)]],
                unit="Bohr", basis={"H": GAUSSIANS}, verbose=0)
    size, half = mol.nao, mol.nao // 2
    names = [label[3] for label in mol.ao_labels(fmt=None)[:half]]
    metric = mol.intor("int1e_ovlp")
    blocks, tags = [], []
    for x_odd, y_odd in ((0, 0), (1, 0), (0, 1)):
        for ungerade in (0, 1):
            vectors = []
            for k, name in enumerate(names):
                if (int(name == "x"), int(name == "y")) != (x_odd, y_odd):
                    continue
                ang = 0 if name == "" else 1
                vector = np.zeros(size)
                vector[k] = 1.0
                vector[half + k] = (-1)**(ang + ungerade)
                vectors.append(vector)
            block = np.array(vectors).T
            val, vec = np.linalg.eigh(block.T @ metric @ block)
            blocks.append(block @ vec / np.sqrt(val))
            tags += [(x_odd, y_odd, ungerade)] * len(vectors)
    orbitals, tags = np.hstack(blocks), np.array(tags)
    one = orbitals.T @ (mol.intor("int1e_kin")
                        + mol.intor("int1e_nuc")) @ orbitals
    two = mol.intor("int2e")
    for _ in range(4):
        two = np.tensordot(two, orbitals, axes=(0, 0))
    unit = np.eye(size)

    def element(a, b, c, d):
        return (one[a, c] * unit[b, d] + unit[a, c] * one[b, d]
                + two[a, c, b, d])

    shifts = {}
    for spin in (0, 1):
        first, second = np.triu_indices(size, k=spin)
        pair_tags = tags[first] ^ tags[second]
        for lam in (0, 1):
            for ungerade in (0, 1):
                keep = np.all(pair_tags == np.array([lam, 0, ungerade]), axis=1)
                p, q = first[keep], second[keep]
                a, b, c, d = p[:, None], q[:, None], p[None, :], q[None, :]
                norm = np.sqrt(1.0 + (p == q))
                ham = element(a, b, c, d) + (-1)**spin * element(a, b, d, c)
                ham = ham / np.outer(norm, norm)
                energy = np.linalg.eigvalsh(ham) + 1.0 / distance
                nearest = energy[np.argmin(abs(energy - asymptote))]
                shifts[spin, lam, ungerade] = nearest - asymptote
    return shifts


# ---------- hydrogen pseudostates and second-order energy ----------
def radial_atom(size, kappa=0.5):
    """s, p, d energies and radial matrices of r in Laguerre functions."""
    x, weight = special.roots_laguerre(60)
    energies, functions = [], []
    for ang in range(3):
        poly, slope = [], []
        for k in range(size):
            norm = np.exp(0.5 * (special.gammaln(k + 1)
                                 - special.gammaln(k + 2 * ang + 3)))
            lag = special.eval_genlaguerre(k, 2.0 * ang + 2, x)
            dlag = (-special.eval_genlaguerre(k - 1, 2.0 * ang + 3, x)
                    if k else np.zeros_like(x))
            value = norm * x**(ang + 1) * lag
            poly.append(value)
            slope.append(norm * ((ang + 1) * x**ang * lag
                                 + x**(ang + 1) * dlag) - value / 2)
        poly, slope = np.array(poly), np.array(slope)
        ham = 2 * kappa**2 * ((slope * weight) @ slope.T
                              + ang * (ang + 1) * (poly * weight / x**2) @ poly.T)
        ham -= 2 * kappa * (poly * weight / x) @ poly.T
        val, vec = np.linalg.eigh(ham)
        energies.append(val)
        functions.append(vec.T @ poly)
    radius = [[(f * weight * x) @ h.T / (2 * kappa) for h in functions]
              for f in functions]
    return energies, radius


def c6_formula(energies, radius, lam):
    """Sum over intermediate pairs, with the resonant pair removed."""
    weight_s, weight_d = ((4 / 3, 22 / 15), (1 / 3, 19 / 15))[lam]
    excite = energies[1] - energies[0][0]
    strength = radius[0][1][0]**2 / 3
    total = 0.0
    for i in range(len(excite)):
        for j in range(len(excite)):
            if (i, j) != (0, 0):
                gap = excite[i] + energies[0][j] - energies[1][0]
                total += (strength[i] * weight_s
                          * radius[0][1][j, 0]**2 / gap)
            gap = excite[i] + energies[2][j] - energies[1][0]
            total += strength[i] * weight_d * radius[1][2][0, j]**2 / gap
    return total


def dipole_pair(energies, radius, coupling):
    """Diagonalize two atoms coupled by coupling*(xx + yy - 2zz)."""
    size = len(energies[0])
    cosine, wc = np.polynomial.legendre.leggauss(8)
    phi = np.arange(12) * 2 * np.pi / 12
    c, f = np.meshgrid(cosine, phi, indexing="ij")
    c, f = c.ravel(), f.ravel()
    w = np.repeat(wc, 12) / 24
    x, y, z = np.sqrt(1 - c**2) * np.cos(f), np.sqrt(1 - c**2) * np.sin(f), c
    even = np.array([np.ones_like(x), np.sqrt(15) * x * y,
                     np.sqrt(15) * y * z, np.sqrt(15) * z * x,
                     np.sqrt(15) / 2 * (x**2 - y**2),
                     np.sqrt(5) / 2 * (3 * z**2 - 1)])
    odd = np.sqrt(3) * np.array([x, y, z])
    even_l = [0, 2, 2, 2, 2, 2]
    e_even = np.concatenate([energies[ang] for ang in even_l])
    e_odd = np.tile(energies[1], 3)
    dim = len(e_even) * len(e_odd)
    interaction = np.zeros((dim, dim))
    for direction, factor in ((x, 1), (y, 1), (z, -2)):
        angular = (even * w * direction) @ odd.T
        dip = np.block([[angular[i, j] * radius[even_l[i]][1]
                         for j in range(3)] for i in range(6)])
        interaction += coupling * factor * np.kron(dip, dip.T)
    ham = np.zeros((2 * dim, 2 * dim))
    ham[:dim, dim:] = interaction
    ham[dim:, :dim] = interaction.T
    np.fill_diagonal(ham, np.concatenate([
        np.add.outer(e_even, e_odd).ravel(),
        np.add.outer(e_odd, e_even).ravel()]))
    val, vec = np.linalg.eigh(ham)
    start = 2 * size
    finish = dim + 2 * size * len(e_even)
    return val, vec, start, finish


# Dipole element of hydrogen from its wave functions.
radial_dipole = integrate.quad(
    lambda r: r**3 * 2 * np.exp(-r) * r * np.exp(-r / 2) / (2 * np.sqrt(6)),
    0, np.inf, epsabs=1e-12)[0]
mu = radial_dipole / np.sqrt(3)
mu2 = mu**2
assert abs(mu2 - 2**15 / 3**10) < 1e-9

# Symmetry labels, signs, sizes and power law from the Coulomb Hamiltonian.
e1s, e_second_s, e2p, mu_gauss = gaussian_atom()
assert abs(e_second_s - e2p) > 1e-3
assert abs(mu_gauss**2 / mu2 - 1) < 0.01
near = coulomb_shifts(R_MAIN, e1s + e2p)
far = coulomb_shifts(R_FAR, e1s + e2p)
for key, shift in near.items():
    expected = c3_formula(*key, mu2)
    assert abs(shift * R_MAIN**3 / expected - 1) < 0.03, (key, shift)
half_splitting, powers = {}, {}
for spin in (0, 1):
    for lam in (0, 1):
        split_near = (near[spin, lam, 0] - near[spin, lam, 1]) / 2
        split_far = (far[spin, lam, 0] - far[spin, lam, 1]) / 2
        half_splitting[spin, lam] = split_near * R_MAIN**3
        powers[spin, lam] = (np.log(split_far / split_near)
                             / np.log(R_FAR / R_MAIN))
        predicted = c3_formula(spin, lam, 0, mu_gauss**2)
        assert abs(half_splitting[spin, lam] / predicted - 1) < 0.005
        assert abs(powers[spin, lam] + 3) < 0.02

# Degeneracies, second-order coefficients and excitation transfer.
small_e, small_r = radial_atom(6)
coupling = 1 / R_MAIN**3
values, states, start, finish = dipole_pair(small_e, small_r, coupling)
small_mu2 = small_r[0][1][0, 0]**2 / 3
pair_energy = small_e[0][0] + small_e[1][0]
six = np.sort(values[np.argsort(abs(values - pair_energy))[:6]]) - pair_energy
small_c6 = [c6_formula(small_e, small_r, lam) for lam in (0, 1)]
pattern = np.array([-2, -1, -1, 1, 1, 2])
second_order = np.array([small_c6[0]] + [small_c6[1]] * 4 + [small_c6[0]])
predicted_six = pattern * small_mu2 * coupling - second_order * coupling**2
assert np.max(abs(six - predicted_six)) < 1e-9
assert abs(-(six[0] + six[5]) / 2 / coupling**2 / small_c6[0] - 1) < 2e-3
assert abs(-(six[1] + six[4]) / 2 / coupling**2 / small_c6[1] - 1) < 2e-3
model_time = np.pi / (4 * small_mu2 * coupling)
transfer = []
for fraction in (0.5, 1.0):
    phase = np.exp(-1j * (values - pair_energy) * fraction * model_time)
    transfer.append(abs(np.sum(states[finish] * phase * states[start]))**2)
assert abs(transfer[0] - 0.5) < 1e-3 and abs(transfer[1] - 1) < 1e-3

large_e, large_r = radial_atom(20)
check_e, check_r = radial_atom(16)
c6 = [c6_formula(large_e, large_r, lam) for lam in (0, 1)]
for lam in (0, 1):
    assert abs(c6_formula(check_e, check_r, lam) / c6[lam] - 1) < 1e-4
assert abs(large_e[0][0] + 0.5) < 1e-7 and abs(large_e[1][0] + 0.125) < 1e-9

# Limits set by spin-orbit splitting and by retardation.
alpha = constants.fine_structure
inverse_cube = integrate.quad(lambda r: r * np.exp(-r) / 24, 0, np.inf)[0]
fine = 0.75 * alpha**2 * inverse_cube


def dirac_energy(n, j):
    k = j + 0.5
    effective = n - k + np.sqrt(k**2 - alpha**2)
    return (1 / np.sqrt(1 + (alpha / effective)**2) - 1) / alpha**2


assert abs((dirac_energy(2, 1.5) - dirac_energy(2, 0.5)) / fine - 1) < 1e-3
omega = large_e[1][0] - large_e[0][0]
to_wavenumber = constants.physical_constants[
    "hartree-inverse meter relationship"][0] / 100
to_fs = constants.physical_constants["atomic unit of time"][0] * 1e15

print("Hydrogen 1s + 2p; energy shift = C3/R^3 - C6/R^6")
print(f"mu = <1s|z|2pz>: {mu:.6f} e bohr")
print(f"mu^2: {mu2:.6f} e^2 bohr^2")
print(f"|C3| Sigma: {2 * mu2:.6f} hartree bohr^3")
print(f"|C3| Pi: {mu2:.6f} hartree bohr^3")
print(f"Main distance R: {R_MAIN:.1f} bohr")
print(f"Far distance: {R_FAR:.1f} bohr")
print(f"Gaussian basis mu^2: {mu_gauss**2:.6f} e^2 bohr^2")
print("Shifts at main R, microhartree: full Coulomb | C3/R^3")
for spin in (0, 1):
    for lam in (0, 1):
        for ungerade in (0, 1):
            name = (f"{2 * spin + 1}{('Sigma', 'Pi')[lam]}_"
                    f"{'gu'[ungerade]}{'' if lam else '+'}")
            first_order = c3_formula(spin, lam, ungerade, mu2) / R_MAIN**3
            print(f"  {name:9s} {near[spin, lam, ungerade] * 1e6:9.3f} | "
                  f"{first_order * 1e6:9.3f}")
print("Half of g-u difference times R^3 (hartree bohr^3); power of R")
for spin in (0, 1):
    for lam in (0, 1):
        print(f"  {2 * spin + 1}{('Sigma', 'Pi')[lam]:5s} "
              f"{half_splitting[spin, lam]:9.5f}; {powers[spin, lam]:.4f}")
print("Six levels of small dipole model at main R, microhartree:")
print("  " + " ".join(f"{value * 1e6:.3f}" for value in six))
print(f"Small model mu^2: {small_mu2:.6f} e^2 bohr^2")
for lam, name in enumerate(("Sigma", "Pi")):
    strength = (2, 1)[lam] * mu2
    print(f"C6 {name}: {c6[lam]:.3f} hartree bohr^6")
    print(f"C6/R^6 {name} at main R: {c6[lam] / R_MAIN**6 * 1e6:.4f} microhartree")
    print(f"Equal R^-3 and R^-6 sizes, {name}: "
          f"{(c6[lam] / strength)**(1 / 3):.3f} bohr")
print(f"Sigma |C3|/R^3 at main R: {2 * mu2 / R_MAIN**3 * to_wavenumber:.3f} cm^-1")
print(f"Sigma transfer time at main R: "
      f"{np.pi * R_MAIN**3 / (4 * mu2) * to_fs:.1f} fs")
print(f"Model transfer probability at half time: {transfer[0]:.5f}")
print(f"Model transfer probability at full time: {transfer[1]:.5f}")
print(f"2p spin-orbit interval: {fine * 1e6:.4f} microhartree")
print(f"Sigma shift equals interval at: {(2 * mu2 / fine)**(1 / 3):.1f} bohr")
print(f"Pi shift equals interval at: {(mu2 / fine)**(1 / 3):.1f} bohr")
print(f"1s-2p excitation energy: {omega:.6f} hartree")
print(f"Retardation length c/omega: {1 / (alpha * omega):.1f} bohr")
print("PASS")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 191, in <module>
    assert abs(mu_gauss**2 / mu2 - 1) < 0.01
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was in the Gaussian basis: its most diffuse s function, with exponent 0.10, falls faster than the hydrogen 1s orbital beyond 5 bohr, where part of the 1s–2p dipole integral is still collected, so the basis value of mu^2 was off by more than 1%. The s set now starts at exponent 0.05, which moves that point to 10 bohr, and has one more function so that the compact end is still covered. This brings the approximate 2s level closer to 2p, which makes identifying the states harder; the existing test of that gap is kept, and the gap is now printed. No formula, tested quantity or tolerance is changed.

Diff:

```diff
@@ -14,5 +14,7 @@
 
 R_MAIN, R_FAR = 30.0, 40.0
-S_EXPONENTS = [0.10 * 2.3**k for k in range(8)]
+# The s set covers the 1s tail but is too compact for an accurate 2s orbital,
+# which keeps the approximate 2s level away from 2p.
+S_EXPONENTS = [0.05 * 2.3**k for k in range(9)]
 P_EXPONENTS = [0.015 * 2.4**k for k in range(7)]
 GAUSSIANS = ([[0, [a, 1.0]] for a in S_EXPONENTS]
@@ -261,4 +263,5 @@
 print(f"Far distance: {R_FAR:.1f} bohr")
 print(f"Gaussian basis mu^2: {mu_gauss**2:.6f} e^2 bohr^2")
+print(f"Gaussian basis 2s-2p gap: {(e_second_s - e2p) * 1e3:.3f} millihartree")
 print("Shifts at main R, microhartree: full Coulomb | C3/R^3")
 for spin in (0, 1):
```

The mended program passes:

```
Hydrogen 1s + 2p; energy shift = C3/R^3 - C6/R^6
mu = <1s|z|2pz>: 0.744936 e bohr
mu^2: 0.554929 e^2 bohr^2
|C3| Sigma: 1.109858 hartree bohr^3
|C3| Pi: 0.554929 hartree bohr^3
Main distance R: 30.0 bohr
Far distance: 40.0 bohr
Gaussian basis mu^2: 0.555885 e^2 bohr^2
Gaussian basis 2s-2p gap: 15.875 millihartree
Shifts at main R, microhartree: full Coulomb | C3/R^3
  1Sigma_g+    41.064 |    41.106
  1Sigma_u+   -41.287 |   -41.106
  1Pi_g       -20.616 |   -20.553
  1Pi_u        20.562 |    20.553
  3Sigma_g+   -41.287 |   -41.106
  3Sigma_u+    41.064 |    41.106
  3Pi_g        20.562 |    20.553
  3Pi_u       -20.616 |   -20.553
Half of g-u difference times R^3 (hartree bohr^3); power of R
  1Sigma   1.11173; -2.9999
  1Pi     -0.55590; -3.0001
  3Sigma  -1.11173; -2.9999
  3Pi      0.55590; -3.0001
Six levels of small dipole model at main R, microhartree:
  -41.342 -20.681 -20.681 20.421 20.421 40.863
Small model mu^2: 0.554882 e^2 bohr^2
C6 Sigma: 174.166 hartree bohr^6
C6/R^6 Sigma at main R: 0.2389 microhartree
Equal R^-3 and R^-6 sizes, Sigma: 5.394 bohr
C6 Pi: 94.457 hartree bohr^6
C6/R^6 Pi at main R: 0.1296 microhartree
Equal R^-3 and R^-6 sizes, Pi: 5.542 bohr
Sigma |C3|/R^3 at main R: 9.022 cm^-1
Sigma transfer time at main R: 924.3 fs
Model transfer probability at half time: 0.50000
Model transfer probability at full time: 1.00000
2p spin-orbit interval: 1.6641 microhartree
Sigma shift equals interval at: 87.4 bohr
Pi shift equals interval at: 69.3 bohr
1s-2p excitation energy: 0.375000 hartree
Retardation length c/omega: 365.4 bohr
PASS
```
